**su(1,1) algebra of the three-dimensional oscillator and the matrix elements of r²**

For a particle with position r, momentum p and angular momentum L, the operators K0 = (p² + r²)/4, K1 = (r² − p²)/4 and K2 = −(r·p + p·r)/4 form su(1,1), with Bargmann index k = (l + 3/2)/2 in the sector of angular momentum l. Lengths are in b = √(ħ/(mω)), momenta in ħ/b and energies in ħω, and n counts radial nodes. The program asserts the commutators, the commutation with L and the Casimir identity symbolically on an arbitrary function of x, y and z. It builds the radial ladder for l = 0 to 3 with exact Gaussian integrals and asserts that the norms and the r² elements agree with the algebraic formulas. A finite-difference solution of the radial equation, which does not use the algebra, must reproduce the energies and the elements of r² and r⁴ within stated tolerances. In the output the largest deviations are 8.8e-05 ħω for the energies and 1.8e-04 b² for the r² elements. For l = 2 and a spring stiffened by 20 %, second-order perturbation theory with the algebraic elements comes out about 0.04 % below the energies from diagonalization. The output also shows that the function rejected at l = 0, exp(−r²/2)/r, is normalizable, while its gradient integral grows as the inverse of the inner cutoff.

## Check in Python

```python
"""
Result under test: for one particle in three dimensions the operators
    K0 = (p^2 + r^2)/4,  K1 = (r^2 - p^2)/4,  K2 = -D/2,  D = (r.p + p.r)/2
form su(1,1), commute with L, and have Bargmann index k = (l + 3/2)/2 in the
sector of angular momentum l. The radial oscillator elements of r^2 follow:
    <n|r^2|n> = 2n + l + 3/2,   <n+1|r^2|n> = sqrt((n+1)(n+l+3/2)),
n = number of radial nodes, ladder phase (K+ has positive elements).
Units: length b = sqrt(hbar/(m omega)), momentum hbar/b, energy hbar*omega.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

# ---- operator identities on an arbitrary function of x, y, z ----
x, y, z = coords = sp.symbols("x y z", real=True)
f = sp.Function("f")(x, y, z)
I = sp.I
half, quarter = sp.Rational(1, 2), sp.Rational(1, 4)


def r2(g):
    return sp.expand((x**2 + y**2 + z**2) * g)


def p2(g):
    return sp.expand(-sum(sp.diff(g, c, 2) for c in coords))


def r_dot_p(g):
    return sp.expand(-I * sum(c * sp.diff(g, c) for c in coords))


def dil(g):
    p_dot_r = -I * sum(sp.diff(c * g, c) for c in coords)
    return sp.expand((r_dot_p(g) + p_dot_r) / 2)


def ang(a, b):
    return lambda g: sp.expand(-I * (a * sp.diff(g, b) - b * sp.diff(g, a)))


def K0(g):
    return sp.expand(quarter * (p2(g) + r2(g)))


def K1(g):
    return sp.expand(quarter * (r2(g) - p2(g)))


def K2(g):
    return sp.expand(-half * dil(g))


def comm(A, B):
    return A(B(f)) - B(A(f))


def vanishes(expression):
    return sp.expand(expression) == 0


assert vanishes(comm(r2, p2) - 4 * I * dil(f))
assert vanishes(comm(r2, p2) - 4 * I * r_dot_p(f) - 6 * f)
assert vanishes(comm(dil, r2) + 2 * I * r2(f))
assert vanishes(comm(dil, p2) - 2 * I * p2(f))
assert vanishes(comm(K0, K1) - I * K2(f))
assert vanishes(comm(K1, K2) + I * K0(f))
assert vanishes(comm(K2, K0) - I * K1(f))
L_ops = [ang(y, z), ang(z, x), ang(x, y)]
for L_op in L_ops:
    for scalar in (r2, p2, dil):
        assert vanishes(comm(L_op, scalar))

L_squared = sum(L_op(L_op(f)) for L_op in L_ops)
casimir = K0(K0(f)) - K1(K1(f)) - K2(K2(f))
assert vanishes(casimir - L_squared / 4 + sp.Rational(3, 16) * f)
assert vanishes(r2(p2(f)) - L_squared - r_dot_p(r_dot_p(f)) + I * r_dot_p(f))


# oscillator quanta: a = (c + d/dc)/sqrt(2), a_dagger = (c - d/dc)/sqrt(2)
def lower(c, g):
    return (c * g + sp.diff(g, c)) / sp.sqrt(2)


def raise_(c, g):
    return (c * g - sp.diff(g, c)) / sp.sqrt(2)


quanta = sum(raise_(c, lower(c, f)) for c in coords)
pairs = sum(raise_(c, raise_(c, f)) for c in coords)
assert vanishes(K0(f) - quanta / 2 - sp.Rational(3, 4) * f)
assert vanishes(K1(f) + I * K2(f) - pairs / 2)
first_order = (r2(f) + sum(c * sp.diff(f, c) for c in coords)
               + sp.Rational(3, 2) * f) / 2
assert vanishes(K1(f) - I * K2(f) + K0(f) - first_order)

# ---- exact radial ladder; a state is P(r) exp(-r^2/2), P is stored ----
r = sp.symbols("r", positive=True)


def d_r(P):
    return sp.expand(sp.diff(P, r) - r * P)


def p2_radial(P, l):
    return sp.expand(-d_r(d_r(P)) - 2 * d_r(P) / r + l * (l + 1) * P / r**2)


def K_shift(P, l, sign):
    i_dil = r * d_r(P) + sp.Rational(3, 2) * P
    return sp.expand((r**2 * P - p2_radial(P, l)) / 4 - sign * i_dil / 2)


def K0_radial(P, l):
    return sp.expand((r**2 * P + p2_radial(P, l)) / 4)


def overlap(P, Q):
    terms = sp.Poly(sp.expand(P * Q * r**2), r).terms()
    return sum(c * sp.gamma(sp.Rational(m[0] + 1, 2)) / 2 for m, c in terms)


def index_k(l):
    return (l + 1.5) / 2


def r2_algebraic(l, size):
    n = np.arange(size)
    off = np.sqrt((n[:-1] + 1) * (n[:-1] + 2 * index_k(l)))
    return np.diag(2 * n + 2 * index_k(l)) + np.diag(off, 1) + np.diag(off, -1)


n_states = 4
for l in range(4):
    states = [r**l]
    assert K_shift(states[0], l, -1) == 0
    for n in range(n_states - 1):
        states.append(K_shift(states[-1], l, +1))
    norms = [overlap(P, P) for P in states]
    for n, P in enumerate(states):
        weight = n + sp.Rational(2 * l + 3, 4)
        assert sp.expand(K0_radial(P, l) - weight * P) == 0
    for n in range(n_states - 1):
        ratio = float(norms[n + 1] / norms[n])
        assert abs(ratio - (n + 1) * (n + 2 * index_k(l))) < 1e-10
    exact_r2 = np.array([[float(overlap(P, r**2 * Q) / sp.sqrt(a * b))
                          for Q, b in zip(states, norms)]
                         for P, a in zip(states, norms)])
    assert np.allclose(exact_r2, r2_algebraic(l, n_states), atol=1e-10)

# the other Casimir root at l = 0: normalizable, but infinite kinetic energy
spurious = 1 / r
assert K_shift(spurious, 0, -1) == 0
assert sp.expand(K0_radial(spurious, 0) - spurious / 4) == 0
spurious_norm = float(overlap(spurious, spurious))
assert 0 < spurious_norm < np.inf


def gradient_integral(cutoff):
    edges = [cutoff, 10 * cutoff, 100 * cutoff, 1.0, 10.0]
    return sum(quad(lambda s: (1 / s + s)**2 * np.exp(-s * s), a, b)[0]
               for a, b in zip(edges[:-1], edges[1:]))


cutoffs = [1e-3, 1e-4]
gradients = [gradient_integral(c) for c in cutoffs]
for c, value in zip(cutoffs, gradients):
    assert abs(c * value - 1) < 1e-2

# ---- independent reference: finite differences for u(r) = r R(r) ----
step = 0.005
grid = step * np.arange(1, 2400)


def radial_solve(l, stiffness=1.0):
    diagonal = (1 / step**2 + l * (l + 1) / (2 * grid**2)
                + stiffness * grid**2 / 2)
    off = np.full(len(grid) - 1, -1 / (2 * step**2))
    energy, u = eigh_tridiagonal(diagonal, off, select="i",
                                 select_range=(0, n_states - 1))
    near_origin = np.argmin(abs(grid - 0.3))
    return energy, u * np.sign(u[near_origin])


# energy error is about step^2 <p_r^4>/24 with p_r the radial momentum,
# below 3e-4 for these states
levels = np.arange(n_states)
ladder_sign = (-1.0)**levels
worst_energy = worst_r2 = 0.0
for l in range(4):
    energy, u = radial_solve(l)
    numeric_r2 = u.T @ (grid[:, None]**2 * u)
    expected = (r2_algebraic(l, n_states)
                * np.outer(ladder_sign, ladder_sign))
    worst_energy = max(worst_energy,
                       np.max(abs(energy - 2 * (levels + index_k(l)))))
    worst_r2 = max(worst_r2, np.max(abs(numeric_r2 - expected)))
    two_k = 2 * index_k(l)
    r4_formula = ((2 * levels + two_k)**2 + (levels + 1) * (levels + two_k)
                  + levels * (levels + two_k - 1))
    numeric_r4 = np.sum(grid[:, None]**4 * u**2, axis=0)
    assert np.allclose(numeric_r4, r4_formula, rtol=1e-3)
assert worst_energy < 1e-3 and worst_r2 < 1e-3

# ---- worked example: l = 2, then a stiffer spring ----
l, g = 2, 0.2
k = index_k(l)
energy_fd, u = radial_solve(l)
r2_fd = u.T @ (grid[:, None]**2 * u)
r4_fd = np.sum(grid[:, None]**4 * u**2, axis=0)
size = 60
matrix = r2_algebraic(l, size)
E0 = 2 * (np.arange(size) + k)
r4 = np.diag(matrix @ matrix)
stiff_matrix = np.linalg.eigvalsh(np.diag(E0) + g / 2 * matrix)[:n_states]
stiff_fd = radial_solve(l, 1 + g)[0]
stiff_scaling = np.sqrt(1 + g) * E0[:n_states]
second = np.array([E0[n] + g / 2 * matrix[n, n]
                   + sum((g / 2 * matrix[j, n])**2 / (E0[n] - E0[j])
                         for j in range(size) if j != n)
                   for n in levels])
assert np.allclose(stiff_matrix, stiff_scaling, atol=1e-8)
assert np.allclose(stiff_fd, stiff_scaling, atol=1e-3)
assert np.allclose(second, E0[:n_states] * (1 + g / 2 - g**2 / 8), atol=1e-10)
assert np.all(abs(second - stiff_scaling) < g**3 / 16 * E0[:n_states])

print("Units: length b, energy hbar*omega")
print(f"l = {l}, Bargmann index k = {k:.2f}, Casimir k(k-1) = {k*(k-1):.4f}")
print(f"Grid step = {step} b, outer radius = {grid[-1] + step:.1f} b")
print("Energies (hbar*omega): algebra, finite differences")
for n in levels:
    print(f"  n={n}: {E0[n]:.4f}  {energy_fd[n]:.4f}")
print("<n|r^2|n> (b^2): algebra, finite differences; rms radius (b)")
for n in levels:
    print(f"  n={n}: {matrix[n, n]:.4f}  {r2_fd[n, n]:.4f}"
          f"  {np.sqrt(matrix[n, n]):.4f}")
print("<n+1|r^2|n> (b^2): algebra in ladder phase, finite differences")
print("  with radial functions positive near the origin")
for n in levels[:-1]:
    print(f"  n={n}: {matrix[n + 1, n]:.4f}  {r2_fd[n + 1, n]:.4f}")
print(f"<2|r^2|0> (b^2), finite differences: {abs(r2_fd[2, 0]):.4f}")
print("<n|r^4|n> (b^4): algebra, finite differences")
for n in levels:
    print(f"  n={n}: {r4[n]:.4f}  {r4_fd[n]:.4f}")
print(f"Added potential g r^2/2 with g = {g}; energies (hbar*omega):")
print("  second order, algebraic matrix, finite differences")
for n in levels:
    print(f"  n={n}: {second[n]:.5f}  {stiff_matrix[n]:.5f}"
          f"  {stiff_fd[n]:.5f}")
print(f"Size of the algebraic matrix: {size}")
print(f"Largest energy error, l=0..3, n=0..3: {worst_energy:.1e} hbar*omega")
print(f"Largest r^2 element error, same states: {worst_r2:.1e} b^2")
print("Rejected l=0 function exp(-r^2/2)/r, r in b:")
print(f"  integral of r^2 R^2 = {spurious_norm:.4f}")
for c, value in zip(cutoffs, gradients):
    print(f"  integral of r^2 R'^2 from r = {c:.0e}: {value:.1f}")
print("checks complete")
```

Output:

```
Units: length b, energy hbar*omega
l = 2, Bargmann index k = 1.75, Casimir k(k-1) = 1.3125
Grid step = 0.005 b, outer radius = 12.0 b
Energies (hbar*omega): algebra, finite differences
  n=0: 3.5000  3.5000
  n=1: 5.5000  5.5000
  n=2: 7.5000  7.5000
  n=3: 9.5000  9.4999
<n|r^2|n> (b^2): algebra, finite differences; rms radius (b)
  n=0: 3.5000  3.5000  1.8708
  n=1: 5.5000  5.5000  2.3452
  n=2: 7.5000  7.4999  2.7386
  n=3: 9.5000  9.4998  3.0822
<n+1|r^2|n> (b^2): algebra in ladder phase, finite differences
  with radial functions positive near the origin
  n=0: 1.8708  -1.8708
  n=1: 3.0000  -3.0000
  n=2: 4.0620  -4.0620
<2|r^2|0> (b^2), finite differences: 0.0000
<n|r^4|n> (b^4): algebra, finite differences
  n=0: 15.7500  15.7499
  n=1: 42.7500  42.7495
  n=2: 81.7500  81.7482
  n=3: 132.7500  132.7459
Added potential g r^2/2 with g = 0.2; energies (hbar*omega):
  second order, algebraic matrix, finite differences
  n=0: 3.83250  3.83406  3.83405
  n=1: 6.02250  6.02495  6.02493
  n=2: 8.21250  8.21584  8.21579
  n=3: 10.40250  10.40673  10.40663
Size of the algebraic matrix: 60
Largest energy error, l=0..3, n=0..3: 8.8e-05 hbar*omega
Largest r^2 element error, same states: 1.8e-04 b^2
Rejected l=0 function exp(-r^2/2)/r, r in b:
  integral of r^2 R^2 = 0.8862
  integral of r^2 R'^2 from r = 1e-03: 1000.4
  integral of r^2 R'^2 from r = 1e-04: 10000.4
checks complete
```
